# Two magnetic poles or a current loop in the hydrogen nucleus?: test program

```python
# Result under test: a current loop and a pair of magnetic poles with equal
# moment m have the same far field, but contact fields +(2/3) mu0 m delta(r)
# and -(1/3) mu0 m delta(r). With H = -mu_e.B to first order, a hydrogen nucleus
# made of poles would have half the 1s hyperfine splitting, in inverted order.
# Symbols: s = loop radius = half the pole separation; a = Bohr radius with
# reduced mass; x = s/a; P = probability of the 1s electron within s.
# Scaled fields use mu0/(4 pi) = 1 and m = 1.
import numpy as np
from scipy import constants as const
from scipy.special import gammainc


def loop_field(point, n=600):
    """Biot-Savart sum for a loop of radius 1 and moment 1."""
    phi = 2 * np.pi * np.arange(n) / n
    zero = np.zeros(n)
    source = np.stack([np.cos(phi), np.sin(phi), zero], axis=1)
    element = np.stack([-np.sin(phi), np.cos(phi), zero], axis=1) * 2 * np.pi / n
    sep = point - source
    dist = np.linalg.norm(sep, axis=1)
    return (np.cross(element, sep) / dist[:, None]**3).sum(axis=0) / np.pi


def pole_field(point):
    """Inverse-square fields of poles +1/2 and -1/2 at z = +1 and -1."""
    total = np.zeros(3)
    for sign in (1, -1):
        sep = point - np.array([0.0, 0.0, sign])
        total += 0.5 * sign * sep / np.linalg.norm(sep)**3
    return total


def surface_average(field, radius):
    """Average of B_z over a sphere; the fields are axially symmetric."""
    nodes, weights = np.polynomial.legendre.leggauss(80)
    values = [field(radius * np.array([np.sqrt(1 - c*c), 0.0, c]))[2]
              for c in nodes]
    return 0.5 * np.dot(weights, values)


print("Scaled B_z, unit mu0 m/(4 pi s^3):")
models = (("loop", loop_field), ("poles", pole_field))
for name, field in models:
    centre = field(np.zeros(3))[2]
    inside = surface_average(field, 0.5)
    outside = surface_average(field, 2.0)
    print(f" {name}: centre {centre:.6f}, sphere average at r=0.5s "
          f"{inside:.6f}, at r=2s {abs(outside):.6f}")
    assert abs(inside - centre) < 1e-9
    assert abs(outside) < 1e-9
    integral = 4 * np.pi / 3 * inside / (4 * np.pi)
    expected = 2 / 3 if name == "loop" else -1 / 3
    assert abs(integral - expected) < 1e-9
    print(f" {name}: volume integral of B = {integral:.6f} mu0 m")

# Exterior agreement at an oblique angle
differences = []
for distance in (10.0, 20.0):
    point = distance * np.array([np.sin(0.7), 0.0, np.cos(0.7)])
    b_loop, b_pole = loop_field(point), pole_field(point)
    diff = np.linalg.norm(b_loop - b_pole) / np.linalg.norm(b_loop)
    differences.append(diff)
    print(f"Relative exterior difference at r={distance:.0f}s: {diff:.5f}")
# higher multipoles change the factor 4 by a few percent at most
assert abs(differences[0] / differences[1] - 4) < 0.2


def cloud_kernel(s):
    """Radial part of the 1s average of (r-r')/|r-r'|^3, |r'|=s, with a=1.
    Coordinates centred on the source element remove the singularity."""
    nodes, weights = np.polynomial.legendre.leggauss(100)
    edges = [0, s, 2*s, 2*s + 1, 2*s + 5, 2*s + 20]
    total = 0.0
    for low, high in zip(edges[:-1], edges[1:]):
        t = 0.5 * (high - low) * nodes + 0.5 * (high + low)
        wt = 0.5 * (high - low) * weights
        r2 = s*s + t[:, None]**2 + 2*s*t[:, None]*nodes[None, :]
        density = np.exp(-2 * np.sqrt(np.maximum(r2, 0))) / np.pi
        total += 2 * np.pi * wt @ density @ (weights * nodes)
    return total


print("1s averages of B_z, unit mu0 m/(4 pi a^3):")
for s in (0.5, 0.1, 0.02):
    kernel = cloud_kernel(s)
    pole_mean = 0.0
    for sign in (1, -1):
        pole_mean += sign / (2*s) * kernel * sign
    loop_mean = 0.0
    for phi in 2 * np.pi * np.arange(12) / 12:
        radial = np.array([np.cos(phi), np.sin(phi), 0.0])
        element = s * 2*np.pi/12 * np.array([-np.sin(phi), np.cos(phi), 0.0])
        loop_mean += np.cross(element, kernel * radial)[2] / (np.pi * s*s)
    prob = 1 - np.exp(-2*s) * (1 + 2*s + 2*s*s)
    assert abs(loop_mean / (2 * prob / s**3) - 1) < 1e-5
    assert abs(pole_mean / (-prob / s**3) - 1) < 1e-5
    print(f" s/a={s:.2f}: loop {loop_mean:.5f}, poles {pole_mean:.5f}")
print(f" contact limit: loop {8/3:.5f}, poles {-4/3:.5f}")

# Hydrogen 1s
mu_e = abs(const.physical_constants["electron mag. mom."][0])
mu_p = const.physical_constants["proton mag. mom."][0]
mu0 = const.physical_constants["vacuum mag. permeability"][0]
a0 = const.physical_constants["Bohr radius"][0]
a = a0 * (1 + const.m_e / const.m_p)
density0 = 1 / (np.pi * a**3)
size = 1e-15
x = size / a
prob = gammainc(3, 2 * x)
print(f"Electron moment magnitude: {mu_e:.6e} J/T")
print(f"Proton moment: {mu_p:.6e} J/T")
print(f"Reduced-mass Bohr radius: {a*1e12:.5f} pm")
print(f"1s density at nucleus: {density0:.5e} m^-3")
print(f"Chosen source size s: {size*1e15:.1f} fm; s/a = {x:.4e}")
print(f"Probability of electron within s: {prob:.4e}")

pauli = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]], complex)]
electron_spin = [np.kron(p / 2, np.eye(2)) for p in pauli]
proton_spin = [np.kron(np.eye(2), p / 2) for p in pauli]
total_spin_sq = sum((e + p) @ (e + p)
                    for e, p in zip(electron_spin, proton_spin))


def spin_levels(mean_field):
    """Levels of -mu_e.B in MHz; mean_field is along the proton moment."""
    hamiltonian = np.zeros((4, 4), complex)
    for e, p in zip(electron_spin, proton_spin):
        electron_moment = -2 * mu_e * e
        field_operator = 2 * mean_field * p
        hamiltonian -= electron_moment @ field_operator
    energies, states = np.linalg.eigh(hamiltonian / const.h / 1e6)
    lowest = states[:, 0]
    f_squared = (lowest.conj() @ total_spin_sq @ lowest).real
    return energies, f_squared


splittings = {}
for name, field in models:
    central = mu0 * mu_p / (4*np.pi*size**3) * field(np.zeros(3))[2]
    finite_field = central * prob
    coefficient = 2 / 3 if name == "loop" else -1 / 3
    contact_field = coefficient * mu0 * mu_p * density0
    finite_levels, _ = spin_levels(finite_field)
    levels, f_squared = spin_levels(contact_field)
    finite_split = finite_levels[-1] - finite_levels[0]
    split = levels[-1] - levels[0]
    splittings[name] = split
    # in the first-order average over the 1s density of a point charge, the
    # remaining size terms are of order x^2, far below 1e-8
    assert abs(finite_split / split - 1 + 1.5 * x) < 1e-8
    if name == "loop":
        assert abs(f_squared) < 1e-9
        assert np.ptp(levels[1:]) < 1e-8
        singlet, triplet = levels[0], levels[1]
    else:
        assert abs(f_squared - 2) < 1e-9
        assert np.ptp(levels[:3]) < 1e-8
        singlet, triplet = levels[3], levels[0]
    wavelength = const.c / (split * 1e6) * 100
    print(f"Hydrogen, {name}:")
    print(f" central field for s = 1 fm: {central:.4e} T")
    print(f" mean contact field: {contact_field*1e3:.4f} mT")
    print(f" E(F=1)/h = {triplet:.3f} MHz, E(F=0)/h = {singlet:.3f} MHz")
    print(f" F^2 of lowest level: {abs(f_squared):.3f}")
    print(f" splitting: contact {split:.3f} MHz, s = 1 fm "
          f"{finite_split:.3f} MHz")
    print(f" wavelength: {wavelength:.3f} cm")

ratio = splittings["poles"] / splittings["loop"]
assert abs(ratio - 0.5) < 1e-10
print(f"Ratio of splitting magnitudes, poles/loop: {ratio:.6f}")
print(f"Relative size correction 3s/(2a), first order, point charge: {1.5*x:.4e}")
print("finished without a failed check")
```

Output:

```
Scaled B_z, unit mu0 m/(4 pi s^3):
 loop: centre 2.000000, sphere average at r=0.5s 2.000000, at r=2s 0.000000
 loop: volume integral of B = 0.666667 mu0 m
 poles: centre -1.000000, sphere average at r=0.5s -1.000000, at r=2s 0.000000
 poles: volume integral of B = -0.333333 mu0 m
Relative exterior difference at r=10s: 0.01971
Relative exterior difference at r=20s: 0.00492
1s averages of B_z, unit mu0 m/(4 pi a^3):
 s/a=0.50: loop 1.28482, poles -0.64241
 s/a=0.10: loop 2.29696, poles -1.14848
 s/a=0.02: loop 2.58793, poles -1.29397
 contact limit: loop 2.66667, poles -1.33333
Electron moment magnitude: 9.284765e-24 J/T
Proton moment: 1.410607e-26 J/T
Reduced-mass Bohr radius: 52.94654 pm
1s density at nucleus: 2.14456e+30 m^-3
Chosen source size s: 1.0 fm; s/a = 1.8887e-05
Probability of electron within s: 8.9828e-15
Hydrogen, loop:
 central field for s = 1 fm: 2.8212e+12 T
 mean contact field: 25.3432 mT
 E(F=1)/h = 355.121 MHz, E(F=0)/h = -1065.364 MHz
 F^2 of lowest level: 0.000
 splitting: contact 1420.485 MHz, s = 1 fm 1420.445 MHz
 wavelength: 21.105 cm
Hydrogen, poles:
 central field for s = 1 fm: -1.4106e+12 T
 mean contact field: -12.6716 mT
 E(F=1)/h = -177.561 MHz, E(F=0)/h = 532.682 MHz
 F^2 of lowest level: 2.000
 splitting: contact 710.243 MHz, s = 1 fm 710.223 MHz
 wavelength: 42.210 cm
Ratio of splitting magnitudes, poles/loop: 0.500000
Relative size correction 3s/(2a), first order, point charge: 2.8330e-05
finished without a failed check
```
